# Why a Second Via Does Not Simply Square the Failure Probability

**The argument under review**

The submission considers a chip on which each connection between two metal levels is made by one via. A via is open with probability \(p=10\) ppb (1 ppb is \(10^{-9}\)), and the chip has \(N=10^8\) such connections. The authors propose to place two vias in parallel at every connection. They reason as follows: "One working via is enough. Both must therefore fail, and the probability of that is \(p\times p=p^2=10^{-16}\). Via opens cease to matter for yield."

The first sentence is acceptable if one via can carry the signal and the current, and it does follow that both vias must fail before the connection is lost. The step to \(p\times p\) does not follow, and the conclusion about yield rests on it. I set out below what is missing, how a shared cause of failure changes the result, and what remains of the proposed benefit.

**1. Where the argument fails**

Let \(A\) and \(B\) be the events that the first and the second via are open at a stated moment, such as the end of manufacture or the end of a given service life. For any two events with \(P(A)>0\),

\[
P(A\text{ and }B)=P(A)\,P(B|A).
\]

The authors know that \(P(A)=P(B)=p\). To obtain \(p^2\) they also need \(P(B|A)=p\): finding the first via open must tell us nothing about the second. Equal failure probabilities do not supply this. The two vias are neighbours, made in the same process steps and joined to the same two lines. A residue that covers both openings, or a void in the line beneath both, can disconnect them together.

The missing information can be put into one number. Let \(X_A\) equal 1 if the first via is open and 0 otherwise, and define \(X_B\) likewise. Each has mean \(p\). Since \(X_A^2=X_A\), each has variance \(p-p^2=p(1-p)\). The product \(X_AX_B\) equals 1 only when both are open, so its mean is the pair failure probability \(P_2\). The correlation coefficient is the covariance divided by the common variance,

\[
\rho=\frac{P_2-p^2}{p(1-p)},
\]

and hence

\[
P_2=p^2+\rho\,p(1-p).
\]

This identity holds for any two vias with the same \(p\). The square is correct if and only if \(\rho=0\), for \(0<p<1\). Because \(p\) is tiny, the second term is close to \(\rho p\), and it exceeds \(p^2\) as soon as \(\rho\) exceeds about \(p\). A correlation that looks negligible beside 1 can therefore dominate the answer.

**2. A model with a common cause**

The identity does not say where \(\rho\) comes from. A simple model does. Let a shared event open both vias with probability \(c\). If it does not occur, each via opens for private reasons with probability \(q\), independently of the other. The fraction of single-via failures due to the shared event is

\[
\beta=\frac{c}{p},\qquad 0\le\beta\le1 .
\]

I take \(p\) to include both kinds of failure and hold it fixed when one via is replaced by two. A lone via is thus assumed to be as vulnerable as either member of the pair.

A given via fails if the shared event occurs, or if it does not occur and the private failure does:

\[
p=c+(1-c)q .
\]

Subtracting \(c\) and dividing by \(1-c\) gives

\[
q=\frac{p-c}{1-c}.
\]

The pair fails if the shared event occurs, or if it does not occur and both private failures do. Independence may be used in the second case, because the model assumes it there:

\[
P_2=c+(1-c)q^2=c+\frac{(p-c)^2}{1-c}.
\]

With \(c=\beta p\) this becomes

\[
P_2=\beta p+\frac{(1-\beta)^2p^2}{1-\beta p}
\approx\beta p+(1-\beta)^2p^2 ,
\]

where the last form replaces \(1-\beta p\) by 1, as is justified for rare failures. The first term is linear in \(p\). Redundancy squares the private part of the failure probability and leaves the shared part untouched.

To connect this with the correlation, subtract \(p^2\) and use the common denominator \(1-c\):

\[
\begin{aligned}
P_2-p^2&=\frac{c(1-c)+(p-c)^2-p^2(1-c)}{1-c}\\
&=\frac{c-c^2+p^2-2pc+c^2-p^2+p^2c}{1-c}\\
&=\frac{c(1-2p+p^2)}{1-c}=\frac{c(1-p)^2}{1-c}.
\end{aligned}
\]

Division by \(p(1-p)\) and substitution of \(c=\beta p\) give

\[
\rho=\frac{c(1-p)}{p(1-c)}=\frac{\beta(1-p)}{1-\beta p}.
\]

For small \(p\), \(\rho\approx\beta\). In this model the correlation is nearly the same thing as the shared fraction of failures.

**3. How much redundancy can gain**

Define the gain as \(p/P_2\), the factor by which the second via reduces the failure probability of a connection. For \(0<\beta<1\) the private term is positive, so \(P_2>\beta p\) and

\[
\frac{p}{P_2}<\frac1\beta .
\]

The authors' gain is \(p/p^2=1/p\), which grows without limit as the process improves. If \(p\) falls at fixed \(\beta\), the true gain instead approaches the ceiling \(1/\beta\). If an improvement removes private defects alone, \(\beta\) rises while \(p\) falls, and the ceiling itself comes down.

The limits are as expected. At \(\beta=0\) we recover \(P_2=p^2\). At \(\beta=1\) every failure is shared, \(q=0\), and \(P_2=p\): the second via gains nothing.

It is instructive to ask when the shared term first matters. Take \(\beta=p\), so that \(c=p^2\). Then

\[
q=\frac{p-p^2}{1-p^2}=\frac{p(1-p)}{(1-p)(1+p)}=\frac{p}{1+p},
\]

\[
P_2=p^2+(1-p)(1+p)\frac{p^2}{(1+p)^2}
=p^2\,\frac{(1+p)+(1-p)}{1+p}
=\frac{2p^2}{1+p}.
\]

For the submitted value of \(p\), one shared failure in a hundred million single-via failures is enough to double the authors' estimate almost exactly.

More vias do not remove the floor. If the shared event opens all \(n\) vias of a group, the same division into cases gives

\[
P_n=c+(1-c)q^n .
\]

Going from two vias to three lowers the probability by \(P_2-P_3=(1-c)q^2(1-q)\), which is at most the private term of the pair. A third via outside the reach of the shared event would be a different case, to which this formula does not apply.

**4. The submitted chip, recalculated**

I keep \(p=10\) ppb and \(N=10^8\), and assume \(\beta=0.05\): one single-via failure in twenty has a cause that would also open the neighbour. Then

\[
c=0.05\times10\ \text{ppb}=0.5\ \text{ppb},\qquad
q\approx10-0.5=9.5\ \text{ppb}.
\]

The private term is

\[
(1-c)q^2\approx(9.5\times10^{-9})^2=9.025\times10^{-17}
=9.025\times10^{-8}\ \text{ppb}.
\]

Thus \(P_2=0.50\) ppb, practically all of it shared. The authors' \(p^2\) is \(10^{-7}\) ppb, too small by a factor of \(5\times10^6\). The gain is 20, not \(10^8\). A third via in the same group would reduce \(P_2\) by a relative \(1.8\times10^{-7}\), if every shared event that opens two vias also opens the third. Particles and residues come in a range of sizes, and those that only just cover two vias miss a third, so for such causes the reduction can be a sizeable fraction of \(P_2\).

For the chip, suppose first that different sites fail independently and that one open connection is fatal. All \(N\) sites must work, so the via-limited yield is

\[
Y=(1-P)^N=e^{N\ln(1-P)}\approx e^{-NP},
\]

because \(\ln(1-P)\approx-P\) for small \(P\). Single vias have \(NP=1\) and \(Y=36.8\%\). Pairs have \(NP_2=0.05\) and \(Y=95.1\%\). The authors' estimate would give \(NP=10^{-8}\), a yield loss of only \(10^{-6}\,\%\).

The second via is therefore well worth having in this example, but it does not make via opens irrelevant. The fraction of lost chips falls from 63.2% to 4.9%, a factor of about 13. This is less than the gain of 20 per connection because a chip with several open single vias is lost only once.

With \(p\) and \(N\) held fixed, the shared fraction has the following effect:

| \(\beta\) | \(P_2\) (ppb) | Gain | Yield (%) |
|---:|---:|---:|---:|
| \(0\) | \(10^{-7}\) | \(10^8\) | 100.00 |
| \(10^{-4}\) | \(10^{-3}\) | \(10^4\) | 99.99 |
| \(0.01\) | 0.10 | 100 | 99.00 |
| \(0.05\) | 0.50 | 20 | 95.12 |
| \(0.20\) | 2.0 | 5 | 81.87 |

The second row deserves attention. There the square is wrong by a factor of ten thousand, yet the chip hardly suffers. An error in \(P_2\) matters for yield when \(N\beta p\) is not small compared with the loss one can accept. For a required yield \(Y_0\), with the private term negligible, \(e^{-N\beta p}\ge Y_0\) gives

\[
\beta\le\frac{-\ln Y_0}{Np}.
\]

Here \(Np=1\), so a 99% yield requires \(\beta\le0.01005\). The assumed 0.05 is about five times too large for that target.

**5. The shared fraction must be measured**

The authors could estimate \(\beta\) from test structures with single and with double vias, provided that the vias in both have the same \(p\). Multiply the formula for \(P_2\) by \(1-c\):

\[
P_2-cP_2=c-c^2+p^2-2pc+c^2=c+p^2-2pc .
\]

Collecting the terms in \(c\) gives

\[
P_2-p^2=c(1-2p+P_2),\qquad
c=\frac{P_2-p^2}{1-2p+P_2},\qquad \beta=\frac cp .
\]

The sample must be large. At \(P_2=0.5\) ppb, \(10^{10}\) pairs give about five failures, so \(\beta\) is known only to about \(1/\sqrt5\approx45\%\), and about \(10^{11}\) pairs are needed for 15%. A negative result beyond the statistical error would rule out this model, which cannot produce a negative correlation.

A positive result does not prove that a discrete shared event exists. Suppose that \(\beta=0\) on every wafer, but that \(p\) varies between wafers with mean \(\bar p\). On each wafer the pair fails with probability \(p^2\), and the average over wafers is

\[
\overline{p^2}=\bar p^{\,2}+\operatorname{Var}(p).
\]

The pooled data are correlated, because an open via is more likely to have come from a bad wafer. For an exponential distribution \(\operatorname{Var}(p)=\bar p^{\,2}\), and the pair probability doubles to \(2\bar p^{\,2}\). The inversion formula would then report \(c\approx\bar p^{\,2}\), or \(\beta\approx\bar p\), although no event strikes both vias. At \(\bar p=10\) ppb this spread is far too weak to imitate \(\beta=0.05\).

**6. What the corrected model still leaves out**

*Wafer spread and yield.* Let \(p=u\bar p\), with \(u\) distributed as \(e^{-u}\), and hold \(\beta=0.05\) fixed. Neglecting the private pair term, both site probabilities are proportional to \(u\). If \(P\) is the value at \(u=1\), the mean yield is

\[
\int_0^\infty e^{-u}e^{-uNP}\,du=\frac1{1+NP}.
\]

This gives 50.0% for single vias and 95.2% for pairs, instead of 36.8% and 95.1%. The spread matters for the single-via chip and hardly at all for the pair.

*Stress on the survivor.* After one private failure the other via carries all the current. Let each via have a small constant hazard \(h\approx q\) per service life, and let the survivor's hazard rise to \(kh\). The first failure occurs in \(dt\) with probability about \(2h\,dt\), and the survivor then fails in the remaining time with probability about \(kh(1-t)\). To leading order, for \(kh\ll1\),

\[
\int_0^1 2h\,kh(1-t)\,dt=kh^2 .
\]

Even \(k=100\) raises the private term only to \(9.0\times10^{-6}\) ppb, against a shared term of 0.5 ppb. This compares terms within the pair only. A lone via carries the full current from the start, so its hazard would also be \(kh\), and for \(k>1\) it would no longer be as vulnerable as a member of the pair, as section 2 assumes. With \(c\) and \(h\) unchanged, the gain from the second via would then be larger than 20. A constant hazard is itself a simplification, since wear-out has a hazard that grows with time.

*Events larger than one site.* Suppose that one shared event opens \(m\) neighbouring pairs at once, while the probability \(c\) for each pair stays the same. There are then \(N/m\) blocks that must escape, and

\[
Y=(1-c)^{N/m}(1-q^2)^N\approx e^{-Nc/m}.
\]

The yield rises to 97.5% for \(m=2\) and to 99.5% for \(m=10\). The same number of failed pairs is concentrated on fewer chips. \(P_2\) alone therefore does not fix the chip yield.

*Shorts.* A second via takes up space and may create a short to a neighbouring conductor. If this has probability \(s\) per site, independently of opens, the site fails with probability \(P_2+s-P_2s\). For an assumed \(s=0.1\) ppb the yield falls from 95.1% to 94.2%. Setting the site probability equal to \(p\) gives the break-even value

\[
s=\frac{p-P_2}{1-P_2}\approx9.5\ \text{ppb},
\]

above which doubling would do net harm when the site probabilities are the same on every chip. With the exponential wafer spread above and an \(s\) that does not vary between wafers, the mean yields are equal when \(e^{-Ns}=50.0/95.2\), that is at \(s\approx6.4\) ppb.

**7. Relation to real interconnects**

The numbers are round values chosen for illustration, with copper dual-damascene vias in a logic chip in mind. Large chips can have far more than \(10^8\) connections, and the yield at a given \(P_2\) is then lower. The value \(p=10\) ppb is too high for a good yield on a chip of this size without redundancy: with single vias it would lose nearly two thirds of the chips, whereas a 99% yield needs about 0.1 ppb. The value \(\beta=0.05\) is an assumption, not a typical measured figure, and it will depend on the layout and on the failure mechanism. Real defects also cluster, contrary to the assumption of independent sites. In the block model of section 6, clustering at fixed \(c\) raises the pair yield by 2.4 percentage points for \(m=2\) and by 4.4 for \(m=10\).

**Requested revision**

The authors should replace \(p^2\) by \(c+(1-c)q^2\), state how \(\beta\) was obtained, and give the yield over its plausible range. If the shared term dominates, a further via exposed to the same event should not be presented as a remedy. Moving the vias apart helps if the shared cause is local. Since local defects have a range of sizes, \(\beta\) falls gradually with the spacing, as fewer defects are large enough to reach both vias. It does not help against a fault in a line segment that both vias still need. The numerical output gives the values used in this comment.

## Numbers as computed

```
INPUTS (rough round values)
single-via failure probability p = 10.0 ppb
connections per chip N = 1.0e+08
shared fraction beta = 0.050
PAIR FAILURE
shared-cause probability c = 0.5000 ppb
private probability q = 9.5000 ppb
independent estimate p^2 = 1.000e-07 ppb
private term (1-c)q^2 = 9.025e-08 ppb
pair failure P2 = 0.5000001 ppb
P2 divided by p^2 = 5.000e+06
failure correlation rho = 0.05000
independent gain 1/p = 1.000e+08
actual gain p/P2 = 20.00000; ceiling 1/beta = 20.0
relative reduction by third via = 1.805e-07
VIA-LIMITED CHIP YIELD
single vias: 36.79 %
independent pairs: yield loss 1.00e-06 %
common-cause pairs: 95.12 %
common-cause triples: 95.12 %
expected failed sites, single = 1.000; pair = 0.050
largest beta for 99 % yield = 0.01005
SCAN: beta, P2 (ppb), gain, yield (%)
0.0e+00  1.000e-07  1.000e+08  100.00
1.0e-08  2.000e-07  5.000e+07  100.00
1.0e-04  1.000e-03  9.999e+03  99.99
1.0e-02  1.000e-01  1.000e+02  99.00
5.0e-02  5.000e-01  2.000e+01  95.12
2.0e-01  2.000e+00  5.000e+00  81.87
1.0e+00  1.000e+01  1.000e+00  36.79
NEGLECTED EFFECTS
wafer spread multiplies mean private term by 2.000
mean yield with spread, single = 50.00 %
mean yield with spread, pair = 95.24 %
survivor hazard factor = 100
private pair term with that stress = 9.025e-06 ppb
shared event opens 2 pairs: yield 97.53 %
shared event opens 10 pairs: yield 99.50 %
assumed added short probability = 0.10 ppb
pair yield with added shorts = 94.18 %
break-even short probability = 9.500 ppb
```
